# Charge-Pumping Current of a Single Interface Trap at 1 MHz

An interface trap that passes one electron from the channel to the substrate in every gate period carries a mean current

$$I=qf .$$

At $f=1$ MHz this is 160 fA, sixteen times the noise of an instrument with 10 fA rms noise per reading. Such an instrument can resolve the trap, provided that the other currents at the substrate terminal are small or can be subtracted.

Here $q$ is the positive elementary charge, and "10 fA" means the rms scatter of one averaged reading. A display that shows steps of 10 fA does not by itself guarantee so small a scatter.

## The estimate

Take an n-channel transistor with source and drain grounded, and drive its gate periodically between inversion and accumulation. In inversion, electrons from source and drain fill the channel, and the empty trap captures one. In accumulation, the channel electrons have gone and holes from the substrate gather at the interface. The trapped electron recombines with one of them, and the trap is empty again.

The substrate contact has to replace that hole. One charge $q$ therefore enters the device at the substrate contact per period and leaves at source and drain. A dc meter reads charge per time:

$$I=\frac{q}{1/f}=qf=(1.602\times10^{-19}\ \mathrm{C})(10^{6}\ \mathrm{s^{-1}})=1.602\times10^{-13}\ \mathrm{A}=160\ \mathrm{fA}.$$

Relative to the noise $\delta I=10$ fA this is $160.2/10=16.0$. Signal and noise are equal at

$$f=\frac{\delta I}{q}=\frac{10^{-14}\ \mathrm{C/s}}{1.602\times10^{-19}\ \mathrm{C}}=62.4\ \mathrm{kHz},$$

and a signal of three times the noise needs 187 kHz. At 1 MHz there is a comfortable margin.

The argument rests on two assumptions: that the trap completes its cycle in every period, and that nothing else of similar size reaches the meter. Both can be examined for a definite device.

## The device

The gate measures 100 nm by 100 nm, so its area is $A=10^{-10}$ cm². The oxide is 4 nm of SiO₂ and the temperature is 300 K, where $kT=25.85$ meV. The gate moves between $-2.0$ V and $1.2$ V, a swing $\Delta V=3.2$ V. Flat band lies at $V_{FB}=-1.00$ V and threshold at $V_T=0.25$ V, so the swing passes well beyond both. Each edge lasts 50 ns, which leaves two plateaus of $500-50=450$ ns per period.

## Does the trap capture in time?

Let $F$ be the probability that the trap holds an electron. On the inversion plateau, of length $t_n$, an empty trap captures an electron at rate $c_n$. On the accumulation plateau, of length $t_p$, a full trap captures a hole at rate $c_p$. Leaving out thermal emission for the moment,

$$\frac{dF}{dt}=c_n(1-F)\quad\text{(inversion)},\qquad \frac{dF}{dt}=-c_pF\quad\text{(accumulation)}.$$

Write $a=c_nt_n$ and $b=c_pt_p$, and let $F_h$ and $F_l$ be the occupancies at the end of the inversion and accumulation plateaus. In the periodic state the two solutions join:

$$1-F_h=(1-F_l)e^{-a},\qquad F_l=F_he^{-b}.$$

Inserting the second relation into the first gives $1-F_h=e^{-a}-F_he^{-(a+b)}$, hence

$$F_h=\frac{1-e^{-a}}{1-e^{-(a+b)}}.$$

The mean number of electrons passed per period is the drop in occupancy during accumulation, $P=F_h-F_l=F_h(1-e^{-b})$:

$$P=\frac{(1-e^{-a})(1-e^{-b})}{1-e^{-(a+b)}},\qquad I=qfP .$$

For large $a$ and $b$, $P\to1$ and the simple estimate returns. For $a=b$ the denominator factors as $(1-e^{-a})(1+e^{-a})$, and

$$P=\frac{1-e^{-a}}{1+e^{-a}}=\tanh\frac a2 .$$

A slow trap has $a\ll1$ and $P\approx a/2$. If the edges are short, $a\approx c/(2f)$ with $c$ the common capture rate, so $I\approx qc/4$. The frequency has dropped out: once capture is the bottleneck, faster pulsing gives no more current.

The capture rate is $c_n=\sigma v n$, with $\sigma$ the capture cross section, $v$ the thermal speed and $n$ the electron density at the interface. The oxide capacitance per area is $C_{ox}=0.863\ \mu$F/cm², so the channel holds

$$N_s=\frac{C_{ox}(1.2-0.25)\ \mathrm V}{q}=5.12\times10^{12}\ \mathrm{cm^{-2}} .$$

This keeps the surface potential at its threshold value and overestimates the charge by roughly 20 percent, which does not matter here. Spread over a layer of about 3 nm this is $n\approx1.7\times10^{19}$ cm⁻³. With $\sigma=10^{-16}$ cm² and $v=2\times10^7$ cm/s,

$$c_n\approx(10^{-16})(2\times10^{7})(1.7\times10^{19})\ \mathrm{s^{-1}}=3.4\times10^{10}\ \mathrm{s^{-1}},$$

a capture time of 29 ps. The same estimate for holes, with a sheet density of $5.39\times10^{12}$ cm⁻², gives 28 ps. Both are about 15 000 times shorter than the plateau. The cross section and the layer thickness are rough, but even rates one hundred times smaller would leave the capture times about 150 times shorter than the plateau.

A trap inside the oxide is reached by tunnelling and can be far slower. If both capture times equal the plateau time, $a=b=1$ and the current falls to 74.0 fA, which is still above the noise. It falls to 10 fA when $\tanh(a/2)=10/160.2$, or $a=0.125$. The capture times are then 8.0 plateaus, or 3.6 μs.

## Does the electron escape first?

While the gate moves between threshold and flat band, neither carrier is abundant at the interface. A trapped electron may then return to the conduction band by thermal emission, and its trip does not count. On a linear edge this interval lasts

$$t_{em}=t_{edge}\frac{V_T-V_{FB}}{\Delta V}=50\ \mathrm{ns}\times\frac{1.25}{3.2}=19.5\ \mathrm{ns}.$$

The emission rate $e_n$ follows from equilibrium, where capture and emission balance: $\sigma vn(1-F)=e_nF$. For a level at energy $E_t$ with no extra degeneracy factor, $(1-F)/F=e^{(E_t-E_F)/kT}$, where $E_F$ is the Fermi level. For a non-degenerate electron gas $n=N_ce^{-(E_c-E_F)/kT}$, with $E_c$ the band edge and $N_c$ its effective density of states. The Fermi level cancels in the product:

$$e_n=\sigma vN_c\,e^{-(E_c-E_t)/kT},\qquad e_p=\sigma vN_v\,e^{-(E_t-E_v)/kT}.$$

The second rate is for hole emission, that is, for an empty trap taking an electron from the valence band.

Suppose that capture on the plateaus is complete. The falling edge starts with a full trap and returns $1-e^{-e_nt_{em}}$ electrons, on average, to the conduction band. The rising edge starts with an empty trap, which is still empty at its end with probability $e^{-e_pt_{em}}$. That is the mean number of electrons the channel then supplies. The net number taken from the conduction band per period is

$$P=e^{-e_pt_{em}}-\left(1-e^{-e_nt_{em}}\right)=e^{-e_nt_{em}}+e^{-e_pt_{em}}-1 .$$

This leaves out both emissions acting on the same edge. The product $e_ne_p=(\sigma v)^2N_cN_ve^{-E_g/kT}$, with $E_g$ the band gap, does not depend on the trap level. When one rate is large enough to matter here, the other is therefore negligible.

With $N_c=2.9\times10^{19}$ cm⁻³, $N_v=2.7\times10^{19}$ cm⁻³ and $E_g=1.12$ eV, a midgap trap emits electrons at 22.7 s⁻¹ and holes at 21.1 s⁻¹. The chance of losing the electron on one edge is

$$22.7\ \mathrm{s^{-1}}\times19.5\ \mathrm{ns}=4.4\times10^{-7}.$$

At 400 K, with gap and cross section held fixed and $vN_c$ growing as $T^2$, it is $1.8\times10^{-4}$. A periodic solution of the rate equation containing all four processes at 300 K gives $qf$ for the midgap trap to within one part in $10^4$.

## How many traps take part?

Traps near a band edge do lose their carrier. The effective width of the active energy range is $W=\int_0^{E_g}P\,dE$. Define $A_n=\sigma vN_ct_{em}$ and $A_p=\sigma vN_vt_{em}$, the emission rates at the band edges times the emission interval. The loss on the conduction-band side is

$$\int_0^{E_g}\left(1-e^{-A_ne^{-E/kT}}\right)dE\approx kT\int_0^{A_n}\frac{1-e^{-u}}{u}\,du,$$

where $u=A_ne^{-E/kT}$ and $dE=-kT\,du/u$. The lower limit has been set to zero because $E_g\gg kT$. Integration by parts gives

$$\int_0^{A_n}\frac{1-e^{-u}}{u}\,du=(1-e^{-A_n})\ln A_n-\int_0^{A_n}e^{-u}\ln u\,du\approx\ln A_n+\gamma ,$$

since $A_n\gg1$ and $\int_0^\infty e^{-u}\ln u\,du=-\gamma$, with Euler's constant $\gamma\approx0.577$. The valence-band side gives the same with $A_p$, so

$$W=E_g-kT\left(\ln A_n+\ln A_p+2\gamma\right).$$

For $A_n=1133$ and $A_p=1055$ the bracket is $7.03+6.96+1.15=15.15$, and $W=1.12-0.392=0.728$ eV. Integrating the yield from the full rate equation over the gap also gives 0.728 eV.

With a trap density of $10^{10}$ cm⁻² eV⁻¹ the mean number of active traps is

$$10^{10}\times0.728\times10^{-10}=0.73 .$$

If traps are placed independently and the active range is treated as sharp, the chance of having exactly one is about $0.73\,e^{-0.73}\approx0.35$, or roughly every third device. Traps near the ends of the range complete only some of their cycles, so somewhat fewer devices carry a current close to $qf$. A gate of 1 μm by 1 μm with the same trap density would hold about 73 active traps and carry about 12 pA. One trap would then be a change of 1.4 percent, and the stability of the larger current would matter as well as the 10 fA noise.

The size of a step does not identify a defect uniquely. A defect with two levels that both complete the cycle passes two electrons per period and gives $2qf=320$ fA.

## What else reaches the meter?

**Gate tunnelling.** In accumulation, electrons can tunnel from an n-type gate into the substrate. Let the barrier be $\phi=3.15$ V, the oxide voltage $V=1.0$ V (the voltage beyond flat band, neglecting the smaller part that drops in the silicon), the oxide thickness $t$, and the tunnelling mass $m^*=0.4$ electron masses. For $V<\phi$ the barrier is a trapezoid, and the WKB transmission is $e^{-S}$ with

$$S=\frac{2}{\hbar}\int_0^{t}\sqrt{2m^*q\left(\phi-\frac{Vx}{t}\right)}\,dx=\frac{4\sqrt{2m^*q}\;t}{3\hbar V}\left[\phi^{3/2}-(\phi-V)^{3/2}\right].$$

This is $S=42.1$ for 4 nm. The leakage is roughly the gate charge $C_{ox}VA$, times an attempt rate of $10^{13}$ s⁻¹, times the fraction 0.45 of the period spent in accumulation, times $e^{-S}$:

$$I_g\approx(8.6\times10^{-17}\ \mathrm C)(10^{13}\ \mathrm{s^{-1}})(0.45)\,e^{-42.1}\approx2\times10^{-7}\ \mathrm{fA}.$$

For 2 nm at the same oxide voltage, $S=21.1$ and the same estimate gives a gate current of about 600 fA, more than the signal. Not all of it need reach the meter: electrons injected into the p-type substrate are minority carriers, and the grounded source and drain can collect many of them. Only the rest appears at the substrate contact. The attempt rate is a rough guess, so both currents can be wrong by a factor of ten or more, and tunnelling through oxide defects is left out. The small figure for 4 nm shows that direct tunnelling is harmless there; it does not predict the total gate leakage.

**Electrons left in the channel.** By the estimate above the channel holds about 500 electrons. If one of them per period failed to return to source or drain and recombined in the substrate, it would imitate a trap. For diffusion between two absorbing ends a distance $L$ apart, the slowest mode is $\sin(\pi x/L)$. It decays at rate $D\pi^2/L^2$, where $D=\mu kT/q$ for a non-degenerate electron gas. Pure diffusion describes the last electrons, below threshold. The full channel empties faster: a gradient of its charge changes the surface potential and drives drift, which makes the effective coefficient tens of times larger at the start. With mobility $\mu=200$ cm²/Vs, $D=5.2$ cm²/s and

$$\tau=\frac{L^2}{\pi^2D}=\frac{10^{-10}\ \mathrm{cm^2}}{9.87\times5.2\ \mathrm{cm^2/s}}=2.0\ \mathrm{ps}.$$

The 19.5 ns before holes arrive are about ten thousand times longer. Because $\tau$ grows as $L^2$, a 10 μm channel with the same mobility would have $\tau\approx20$ ns. Many decay times are needed to leave less than one electron, so for these edges the separation is already lost at a length of a few micrometres.

**Displacement current.** Suppose that the gate pad has a capacitance $C=100$ fF to the substrate. Its charge $Q$ changes by $C\Delta V=3.2\times10^{-13}$ C on each edge and returns on the next. The mean current over a time $t_{avg}$ is $[Q(\text{end})-Q(\text{start})]/t_{avg}$. Over complete periods it vanishes. Otherwise a 1 s average can be wrong by up to 320 fA, twice the signal.

A linear RC filter ahead of the averaging removes this. Its output $y$ obeys $\tau_f\dot y+y=\dot Q$. Setting $y=\dot z$ gives, in the periodic state, $\tau_f\dot z+z=Q$, so the error is now limited by the ripple of $z$. Let $Q$ be a square wave between 0 and $Q_0$, with period $T$ and $r=e^{-T/2\tau_f}$. The extremes of $z$ obey $z_h=Q_0(1-r)+rz_l$ and $z_l=rz_h$. Solving, $z_h=Q_0/(1+r)$, and

$$z_h-z_l=Q_0\frac{1-r}{1+r}=Q_0\tanh\frac{T}{4\tau_f}.$$

For $T=1\ \mu$s and $\tau_f=0.1$ s the factor is $2.5\times10^{-6}$, and the bound drops from 320 fA to $8\times10^{-4}$ fA. This requires that the input stage stay linear under the current spikes.

## The verdict with a background present

A constant leakage can be removed by reading at two frequencies. With $f_1=1$ MHz and $f_2=0.5$ MHz,

$$I_1-I_2=q(f_1-f_2)=80.1\ \mathrm{fA}.$$

The variances of two independent readings add, so the noise of the difference is $\sqrt2\times10=14.1$ fA. The ratio is 5.7: smaller than 16, but still a clear detection for a trap that completes its cycle at both frequencies.

The leakage has to be the same in both readings. If the edges stay at 50 ns, the accumulation fraction rises from $450/1000=0.450$ at 1 MHz to $950/2000=0.475$ at 0.5 MHz. If the whole 600 fA of the 2 nm oxide reached the meter, this would change it by about 6 percent, some 30 fA, which is not negligible beside 80 fA. Lengthening the edges in proportion to the period keeps the fraction fixed, and the doubled emission interval is harmless for a midgap trap.

The example lies in the regime of small silicon research transistors. The trap density is a rough value for a good, unstressed interface; a stressed one can have many more traps. Cross sections vary by orders of magnitude between defects, and each factor of ten in $\sigma$ narrows $W$ by about $2kT\ln10\approx0.12$ eV. The assumption most open to failure in the signal is fast capture, since traps inside the oxide respond more slowly; capture times equal to the plateau already reduce 160 fA to 74 fA. The two-frequency method suffers more, because the current of a slow trap depends only weakly on frequency. If the edges are lengthened with the period, the same trap has $a=b=2$ at 0.5 MHz and carries $80.1\tanh 1=61.0$ fA. The difference is then only 13 fA, less than its noise of 14.1 fA. Leakage of junctions, cables and package has not been calculated and must be measured on the actual setup. With source, drain and substrate all grounded, band-to-band tunnelling where the gate overlaps source and drain carries no steady current; with a reverse bias on source or drain it can send holes to the substrate contact when the gate is strongly negative. If the edges are lengthened in proportion to the period, a steady leakage can be subtracted, but its drift between the two readings cannot: a drift of 80 fA would equal the two-frequency signal and, depending on its sign, could hide a trap or imitate one. The subtraction also leaves untouched any charge moved once per period, such as stray channel electrons or traps near the ends of the active range, whose yield moreover changes when the edges are lengthened. With capture much faster than the plateau, drift below the 10 fA noise and no other charge moved in each period, the instrument resolves the single trap. The numerical output below lists the values used.

## Calculated quantities

```
elementary charge: 1.6022e-19 C
gate frequency: 1.0 MHz
one-trap current q f: 160.2 fA
instrument noise per reading: 10 fA
signal/noise, one reading: 16.0
frequency for signal = noise: 62.4 kHz
frequency for signal = 3 noise: 187 kHz
temperature: 300 K, kT: 25.85 meV
gate length and width: 100 nm
oxide thickness: 4 nm
gate low, high: -2.0, 1.2 V
flat band, threshold: -1.00, 0.25 V
edge time: 50 ns
plateau time: 450 ns
oxide capacitance: 0.863 uF/cm2
electron sheet density: 5.12e+12 cm^-2
hole sheet density: 5.39e+12 cm^-2
carrier layer thickness: 3 nm
cross section: 1e-16 cm2
thermal speed: 2e+07 cm/s
electron capture time: 29 ps
hole capture time: 28 ps
current for a = b = 1: 74.0 fA
a = b giving 10 fA: 0.125
capture time/plateau at 10 fA: 8.0
emission time window: 19.5 ns
band gap: 1.12 eV
Nc, Nv: 2.9e+19, 2.7e+19 cm^-3
midgap electron emission rate: 22.7 1/s
midgap hole emission rate: 21.1 1/s
midgap electron loss, 300 K: 4.4e-07
midgap electron loss, 400 K: 1.8e-04
A_n, A_p: 1133, 1055
active energy window, formula: 0.728 eV
active window, rate equation: 0.728 eV
trap density: 1e+10 cm^-2 eV^-1
mean number of active traps: 0.73
oxide barrier: 3.15 eV, mass: 0.4 m_e
oxide voltage, accumulation: 1.0 V
oxide field at 4 nm: 2.5 MV/cm
attempt rate: 1e+13 1/s
WKB exponent, 4 nm: 42.1
WKB exponent, 2 nm: 21.1
gate leakage, 4 nm: 2e-07 fA
gate leakage, 2 nm: 6e+02 fA
channel mobility: 200 cm2/Vs
channel electrons: 512
channel drain time: 2.0 ps
pad capacitance: 100 fF
averaging time: 1.0 s
filter time constant: 0.1 s
pad residue bound, no filter: 320 fA
pad residue bound, filter: 8.0e-04 fA
second frequency: 0.5 MHz
two-frequency signal: 80.1 fA
two-frequency noise: 14.1 fA
two-frequency ratio: 5.7
```
